# Finding a Relaxed Face's Surface Energy from a One-Sided Slab Relaxation: test program

```python
"""
Result under test: for a slab with two equivalent faces, relaxed on one only,
    gamma_rel = (E_one - n*e_bulk)/area - gamma_un,
    gamma_un  = (E_un  - n*e_bulk)/(2*area).
E_un: energy of the ideal slab; E_one: energy after the top m layers relax;
n: number of layers (one atom per layer and cell); e_bulk: bulk energy per atom.
Model: fcc (001) slab, second-moment tight binding, rough copper-like numbers,
    site energy = sum A exp(-p(r/r0-1)) - sqrt(sum xi^2 exp(-2q(r/r0-1))),
with a fixed list of neighbours up to the fifth shell. Units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

REP, XI, P, Q, R0 = 0.086, 1.22, 11.0, 2.3, 0.256
MAX_SHELL = 10          # squared distance of fifth shell in units of (a/2)^2
TO_J_M2 = const.e * 1e18
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]

# squared in-plane distances of the neighbours, for each layer difference
SHELL = {}
for k in range(-3, 4):
    SHELL[k] = np.array([i*i + j*j for i in range(-3, 4) for j in range(-3, 4)
                         if (i + j + k) % 2 == 0
                         and 0 < i*i + j*j + k*k <= MAX_SHELL], float)


def repulsion(r):
    return REP * np.exp(-P * (r / R0 - 1))


def hopping2(r):
    return XI**2 * np.exp(-2 * Q * (r / R0 - 1))


def slab(z, a):
    """Site energies of the layers and derivative of the total energy by z."""
    n = len(z)
    rep, hop, grad = np.zeros(n), np.zeros(n), np.zeros(n)
    pairs = []
    for k, rho2 in SHELL.items():
        site = np.arange(max(0, -k), min(n, n - k))
        if len(site) == 0:
            continue
        dz = z[site + k] - z[site]
        r = np.sqrt(rho2[None, :] * (a / 2)**2 + dz[:, None]**2)
        vr, vh = repulsion(r), hopping2(r)
        rep[site] += vr.sum(axis=1)
        hop[site] += vh.sum(axis=1)
        pairs.append((site, k, dz, r, vr, vh))
    for site, k, dz, r, vr, vh in pairs:
        slope = -P / R0 * vr + Q / R0 * vh / np.sqrt(hop[site])[:, None]
        force = (slope / r).sum(axis=1) * dz
        grad[site + k] += force
        grad[site] -= force
    return rep - np.sqrt(hop), grad


def energy(z, a):
    return slab(z, a)[0].sum()


def relax(z_start, a, free):
    """Newton minimization over the heights of the free layers."""
    z, free, h = z_start.copy(), np.array(free), 1e-5
    for _ in range(30):
        g = slab(z, a)[1][free]
        hess = np.zeros((len(free), len(free)))
        for c, layer in enumerate(free):
            up, down = z.copy(), z.copy()
            up[layer] += h
            down[layer] -= h
            hess[:, c] = (slab(up, a)[1] - slab(down, a)[1])[free] / (2 * h)
        if np.max(np.abs(g)) < 1e-9:
            break
        z[free] -= np.linalg.solve(hess, g)
    assert np.max(np.abs(slab(z, a)[1][free])) < 1e-8
    assert np.linalg.eigvalsh((hess + hess.T) / 2).min() > 0
    return z


def bulk_energy(a):
    """Energy per atom from a direct three-dimensional lattice sum."""
    g = np.arange(-3, 4)
    i, j, k = np.meshgrid(g, g, g)
    d2 = i**2 + j**2 + k**2
    r = a / 2 * np.sqrt(d2[((i + j + k) % 2 == 0) & (d2 > 0)
                           & (d2 <= MAX_SHELL)])
    return repulsion(r).sum() - np.sqrt(hopping2(r).sum())


a = minimize_scalar(bulk_energy, bounds=(0.34, 0.38), method="bounded",
                    options={"xatol": 1e-11}).x
e_bulk = bulk_energy(a)
area = a**2 / 2


def ideal(n):
    return np.arange(n) * a / 2


def recipe(e_one, e_un, n, e_b):
    gamma_un = (e_un - n * e_b) / (2 * area)
    return (e_one - n * e_b) / area - gamma_un


def one_sided(n, m):
    z = relax(ideal(n), a, range(n - m, n))
    return z, recipe(energy(z, a), energy(ideal(n), a), n, e_bulk)


# forces against finite differences of the energy
z_test = ideal(9) + 0.003 * np.sin(1.7 * np.arange(9))
for layer in range(9):
    step = np.zeros(9)
    step[layer] = 1e-5
    fd = (energy(z_test + step, a) - energy(z_test - step, a)) / 2e-5
    assert abs(fd - slab(z_test, a)[1][layer]) < 1e-4

# an added layer costs exactly the bulk energy per atom
assert abs(energy(ideal(13), a) - energy(ideal(12), a) - e_bulk) < 1e-10

# main case
n, m = 12, 4
e_un = energy(ideal(n), a)
gamma_un = (e_un - n * e_bulk) / (2 * area)
z_one, gamma_rel = one_sided(n, m)
e_one = energy(z_one, a)
total_excess = (e_one - n * e_bulk) / area
gain = (e_one - e_un) / area
assert gain < 0

# road 1: both faces relaxed, so halving is allowed
n2 = 20
z_both = relax(ideal(n2), a, list(range(m)) + list(range(n2 - m, n2)))
gamma_two_sided = (energy(z_both, a) - n2 * e_bulk) / (2 * area)
assert abs(gamma_two_sided - gamma_rel) < 1e-8

# road 2: excess site energies on the side of the relaxed face only
gamma_sites = (slab(z_one, a)[0][3:] - e_bulk).sum() / area
assert abs(gamma_sites - gamma_rel) < 1e-8

# road 3: thick slab with every layer free (the centre only fixes the origin)
n3 = 25
z_full = relax(ideal(n3), a, [i for i in range(n3) if i != n3 // 2])
gamma_full = (energy(z_full, a) - n3 * e_bulk) / (2 * area)
by_depth = [one_sided(n, depth)[1] for depth in range(1, 7)]
assert all(x >= y - 1e-9 for x, y in zip(by_depth, by_depth[1:]))
assert by_depth[-1] >= gamma_full - 1e-9
assert abs(by_depth[-1] - gamma_full) < 0.01 * abs(gain)

# thickness: exact from n = m + 6 on; one frozen layer frees the other face
by_thickness = {t: one_sided(t, m)[1] for t in (5, 6, 8, 10, 14)}
assert abs(by_thickness[10] - gamma_rel) < 1e-8
assert abs(by_thickness[14] - gamma_rel) < 1e-8
assert abs(by_thickness[5] - gamma_rel) > 0.5 * abs(gain)

# unequal faces: bottom layer pulled out by 0.01 nm
n4, pull = 14, 0.01
z_uneq = ideal(n4)
z_uneq[0] -= pull
z_uneq_rel = relax(z_uneq, a, range(n4 - m, n4))
gamma_b = (slab(z_uneq, a)[0][:7] - e_bulk).sum() / area
wrong_faces = recipe(energy(z_uneq_rel, a), energy(z_uneq, a), n4, e_bulk)
assert abs(wrong_faces - gamma_rel - (gamma_b - gamma_un) / 2) < 1e-8
gain_uneq = (energy(z_uneq_rel, a) - energy(z_uneq, a)) / area
assert abs(gain_uneq - gain) < 1e-8

# wrong bulk energy, taken at a lattice constant 1 percent too large
e_wrong = bulk_energy(1.01 * a)
z24 = relax(ideal(24), a, range(24 - m, 24))
wrong12 = recipe(e_one, e_un, 12, e_wrong)
wrong24 = recipe(energy(z24, a), energy(ideal(24), a), 24, e_wrong)
drift = -(e_wrong - e_bulk) / (2 * area)
assert abs((wrong24 - wrong12) / 12 - drift) < 1e-8


def atom_constants(z, centre):
    """Force constants (x, y, z) of one atom moved alone, explicit atoms."""
    sites = np.array([(i, j, l) for l in range(len(z)) for i in range(-6, 7)
                      for j in range(-6, 7) if (i + j + l - centre) % 2 == 0])
    pos = np.column_stack([sites[:, 0] * a / 2, sites[:, 1] * a / 2,
                           z[sites[:, 2]]])
    d2 = ((sites - np.array([0, 0, centre]))**2).sum(axis=1)
    near, me = np.where(d2 <= MAX_SHELL)[0], np.where(d2 == 0)[0][0]
    pair2 = ((sites[near][:, None] - sites[None])**2).sum(axis=2)
    mask = (pair2 > 0) & (pair2 <= MAX_SHELL)

    def local_sites(shift):
        p = pos.copy()
        p[me] += shift
        r = np.sqrt(((p[near][:, None] - p[None])**2).sum(axis=2))
        return ((repulsion(r) * mask).sum(axis=1)
                - np.sqrt((hopping2(r) * mask).sum(axis=1)))

    rest, h = local_sites(np.zeros(3)), 1e-3
    # explicit atoms must reproduce the layer sums
    own = rest[np.where(near == me)[0][0]]
    assert abs(own - slab(z, a)[0][centre]) < 1e-10
    return np.array([(local_sites(h * u).sum() + local_sites(-h * u).sum()
                      - 2 * rest.sum()) / h**2 for u in np.eye(3)])


# vibrational free energy of the relaxed face, classical single-atom estimate
temperature = 500.0
kt = const.k * temperature / const.e
k_bulk = atom_constants(ideal(15), 7)
assert np.ptp(k_bulk) < 1e-3 * k_bulk.mean()
k_top = atom_constants(z_one, n - 1)
vib = sum(0.5 * kt * np.log(atom_constants(z_one, n - 1 - d) / k_bulk).sum()
          for d in range(4)) / area


def face_interaction(layers):
    """Free-electron slab, hard walls: face interaction and thick-slab excess."""
    ab = a / BOHR
    density = 4 / ab**3
    kf = (3 * np.pi**2 * density)**(1 / 3)
    length = layers * ab / 2
    box = length + 3 * np.pi / (4 * kf)      # keeps the interior neutral
    j = np.arange(1, int(kf * box / np.pi) + 6)
    level = (j * np.pi / box)**2 / 2
    mu = (np.pi * density * length + np.cumsum(level)) / j
    filled = np.count_nonzero(mu > level)
    total = (mu[filled - 1]**2 - level[:filled]**2).sum() / (2 * np.pi)
    excess = total - 0.3 * kf**2 * density * length
    limit = kf**4 / (80 * np.pi)
    unit = HARTREE / BOHR**2
    return (excess - limit) * unit, limit * unit


w_thick, w_limit = face_interaction(800)
assert abs(w_thick) < 0.01 * w_limit
w_main = face_interaction(n)[0]
w_max = max(abs(face_interaction(t)[0]) for t in range(10, 15))

# field energy in the vacuum gap for unequal work functions
work_diff, gap = 0.1, 1.5
eps0 = const.epsilon_0 / const.e * 1e-9      # e/(V nm)
field_energy = 0.5 * eps0 * work_diff**2 / gap

U = "eV/nm2"
print(f"repulsion A = {REP} eV, hopping xi = {XI} eV")
print(f"p = {P}, q = {Q}, r0 = {R0} nm")
print(f"lattice constant a = {a:.5f} nm")
print(f"bulk energy per atom = {e_bulk:.5f} eV")
print(f"area per surface atom = {area:.6f} nm2")
print(f"layers n = {n}, free layers m = {m}")
print(f"E_un = {e_un:.5f} eV")
print(f"E_one = {e_one:.5f} eV")
print(f"n*e_bulk = {n*e_bulk:.5f} eV")
print(f"total excess, one face relaxed = {total_excess:.4f} {U}")
print(f"gamma_un = {gamma_un:.4f} {U} = {gamma_un*TO_J_M2:.4f} J/m2")
print(f"gamma_rel = {gamma_rel:.4f} {U} = {gamma_rel*TO_J_M2:.4f} J/m2")
print(f"relaxation gain (E_one-E_un)/area = {gain:.4f} {U}")
print(f"halved total excess (wrong) = {total_excess/2:.4f} {U}")
spacing = (np.diff(z_one)[::-1] / (a / 2) - 1) * 100
for d in range(3):
    print(f"change of spacing {d+1}-{d+2} from top = {spacing[d]:.3f} %")
print(f"gamma_rel, both faces relaxed = {gamma_two_sided:.4f} {U}")
print(f"gamma_rel, site-energy sum = {gamma_sites:.4f} {U}")
print(f"gamma_rel, all layers free = {gamma_full:.4f} {U}")
for depth, value in enumerate(by_depth, 1):
    print(f"n = 12, m = {depth}: gamma_rel = {value:.5f} {U}")
for t, value in by_thickness.items():
    print(f"m = 4, n = {t}: recipe gives {value:.5f} {U}")
print(f"unequal faces: bottom layer pulled out by {pull} nm")
print(f"  gamma of bottom face = {gamma_b:.4f} {U}")
print(f"  recipe gives (wrong) = {wrong_faces:.4f} {U}")
print(f"  relaxation gain of top face = {gain_uneq:.4f} {U}")
print(f"bulk energy error at 1.01 a = {(e_wrong-e_bulk)*1e3:.3f} meV")
print(f"  recipe at n = 12 (wrong) = {wrong12:.4f} {U}")
print(f"  recipe at n = 24 (wrong) = {wrong24:.4f} {U}")
print(f"  drift per layer = {drift:.5f} {U}")
print(f"temperature = {temperature:.0f} K")
print(f"force constant, bulk atom = {k_bulk.mean():.1f} eV/nm2")
print(f"force constant, top atom, in plane = {k_top[0]:.1f} eV/nm2")
print(f"force constant, top atom, normal = {k_top[2]:.1f} eV/nm2")
print(f"vibrational part of gamma_rel, single-atom estimate = {vib:.4f} {U}")
print(f"free-electron face interaction w, n = 12: {w_main:.4f} {U}")
print(f"half of w, n = 12: {w_main/2:.4f} {U}")
print(f"largest half |w|, n = 10 to 14: {w_max/2:.4f} {U}")
print(f"work function difference = {work_diff} eV, gap = {gap} nm")
print(f"field energy in the gap = {field_energy:.2e} {U}")
print("OK")
```

Output:

```
repulsion A = 0.086 eV, hopping xi = 1.22 eV
p = 11.0, q = 2.3, r0 = 0.256 nm
lattice constant a = 0.36234 nm
bulk energy per atom = -3.51405 eV
area per surface atom = 0.065646 nm2
layers n = 12, free layers m = 4
E_un = -41.07601 eV
E_one = -41.07636 eV
n*e_bulk = -42.16857 eV
total excess, one face relaxed = 16.6379 eV/nm2
gamma_un = 8.3217 eV/nm2 = 1.3333 J/m2
gamma_rel = 8.3163 eV/nm2 = 1.3324 J/m2
relaxation gain (E_one-E_un)/area = -0.0054 eV/nm2
halved total excess (wrong) = 8.3190 eV/nm2
change of spacing 1-2 from top = -0.633 %
change of spacing 2-3 from top = -0.348 %
change of spacing 3-4 from top = -0.032 %
gamma_rel, both faces relaxed = 8.3163 eV/nm2
gamma_rel, site-energy sum = 8.3163 eV/nm2
gamma_rel, all layers free = 8.3163 eV/nm2
n = 12, m = 1: gamma_rel = 8.31747 eV/nm2
n = 12, m = 2: gamma_rel = 8.31627 eV/nm2
n = 12, m = 3: gamma_rel = 8.31626 eV/nm2
n = 12, m = 4: gamma_rel = 8.31626 eV/nm2
n = 12, m = 5: gamma_rel = 8.31626 eV/nm2
n = 12, m = 6: gamma_rel = 8.31626 eV/nm2
m = 4, n = 5: recipe gives 8.31041 eV/nm2
m = 4, n = 6: recipe gives 8.31506 eV/nm2
m = 4, n = 8: recipe gives 8.31626 eV/nm2
m = 4, n = 10: recipe gives 8.31626 eV/nm2
m = 4, n = 14: recipe gives 8.31626 eV/nm2
unequal faces: bottom layer pulled out by 0.01 nm
  gamma of bottom face = 8.6753 eV/nm2
  recipe gives (wrong) = 8.4931 eV/nm2
  relaxation gain of top face = -0.0054 eV/nm2
bulk energy error at 1.01 a = 4.518 meV
  recipe at n = 12 (wrong) = 7.9033 eV/nm2
  recipe at n = 24 (wrong) = 7.4903 eV/nm2
  drift per layer = -0.03442 eV/nm2
temperature = 500 K
force constant, bulk atom = 756.8 eV/nm2
force constant, top atom, in plane = 536.1 eV/nm2
force constant, top atom, normal = 423.7 eV/nm2
vibrational part of gamma_rel, single-atom estimate = -0.3888 eV/nm2
free-electron face interaction w, n = 12: 0.0577 eV/nm2
half of w, n = 12: 0.0289 eV/nm2
largest half |w|, n = 10 to 14: 0.0289 eV/nm2
work function difference = 0.1 eV, gap = 1.5 nm
field energy in the gap = 1.84e-04 eV/nm2
OK
```
